# Why Quantum Capacitance Halves at a Ballistic Transistor's Barrier Top: a program that tests the result

```python
"""
Result under test: at the barrier top of a ballistic transistor with one
parabolic 2D subband, the quantum capacitance is
    C_Q = (C0/2) * (f_S + f_D),   C0 = q^2 m / (pi hbar^2),
so in the degenerate limit it drops from C0 to C0/2 when the drain-fed
states empty.
Symbols: u = source Fermi level minus subband bottom at the barrier top (eV);
Vd = drain bias (V); f_S, f_D = Fermi functions of source and drain at the
subband bottom; N = sheet density (nm^-2); Vg = gate overdrive (V);
c_ins = insulator capacitance. Capacitances are in uF/cm2.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

q = sc.e
HB = sc.hbar**2 / (2 * sc.m_e) / q * 1e18      # hbar^2/(2 m_e), eV nm^2
TO_UF = q * 1e20                               # nm^-2 V^-1 -> uF/cm2
kT = sc.k * 300.0 / q

# Rough typical inputs for an InGaAs-like quantum well
m_bulk, alpha_bulk, well, gap_bulk = 0.041, 1.2, 7.0, 0.74
eot, Vg, Vd_on = 1.2, 0.30, 0.50

# Hard-wall subbands with the nonparabolic relation X = E (1 + alpha E).
# Finite walls lower both levels and their spacing, so a second subband can
# then raise the high-bias capacitance ratio well above the hard-wall value.
X1 = HB * np.pi**2 / (m_bulk * well**2)
root1 = np.sqrt(1 + 4 * alpha_bulk * X1)
root2 = np.sqrt(1 + 16 * alpha_bulk * X1)
E1 = (root1 - 1) / (2 * alpha_bulk)
E2 = (root2 - 1) / (2 * alpha_bulk)
mass = m_bulk * root1                          # mass at first subband bottom
alpha_sub = alpha_bulk / root1                 # nonparabolicity from there
spacing = E2 - E1
dos = mass / (2 * np.pi * HB)                  # eV^-1 nm^-2, spin included
C0 = TO_UF * dos
c_ins = 3.9 * sc.epsilon_0 / (eot * 1e-9) * 100.0   # F/m2 -> uF/cm2

# Explicit k-plane: right-movers filled by source, left-movers by drain
k_max = np.sqrt(1.5 * mass / HB)
n_k = 300
dk = k_max / n_k
k_axis = (np.arange(-n_k, n_k) + 0.5) * dk
KX, KY = np.meshgrid(k_axis, k_axis, indexing="ij")
X_k = HB * (KX**2 + KY**2) / mass
E_nonpar = (np.sqrt(1 + 4 * alpha_sub * X_k) - 1) / (2 * alpha_sub)
right = KX > 0


def density(u, Vd, T=kT, energy=X_k, back=0.0):
    """Sheet density by summing k states; back = backscattered fraction."""
    f_s = expit((u - energy[right]) / T)
    f_d = expit((u - Vd - energy[~right]) / T)
    f_returned = expit((u - energy[~right]) / T)
    left_fill = back * f_returned + (1 - back) * f_d
    return 2 * (f_s.sum() + left_fill.sum()) * dk**2 / (2 * np.pi)**2


def density_log(u, Vd, T=kT):
    """Closed form of the sheet density."""
    return dos * T / 2 * (np.logaddexp(0, u / T)
                          + np.logaddexp(0, (u - Vd) / T))


def cq(u, Vd, count=density, h=1e-4):
    """Quantum capacitance by finite difference, Fermi levels fixed."""
    return TO_UF * (count(u + h, Vd) - count(u - h, Vd)) / (2 * h)


def barrier(vg, Vd, count=density, c_drain=0.0):
    """Solve the charge balance for u."""
    return brentq(lambda u: TO_UF * count(u, Vd) - c_ins * (vg - u)
                  - c_drain * (Vd - u), -0.5, 0.7)


# Charge and capacitance formulas against the k-plane sum
for u in (-0.05, 0.03, 0.15):
    for Vd in (0.0, 0.08, 0.5):
        formula = C0 / 2 * (expit(u / kT) + expit((u - Vd) / kT))
        assert abs(density(u, Vd) / density_log(u, Vd) - 1) < 1e-5
        assert abs(cq(u, Vd) / formula - 1) < 1e-4

# Ratio at fixed charge, from dilute to degenerate
fixed_charge = []
for nu in (0.05, 1.0, 5.0):
    target = nu * dos * kT
    u_eq = brentq(lambda u: density(u, 0.0) - target, -0.5, 0.7)
    u_one = brentq(lambda u: density(u, 2.0) - target, -0.5, 0.7)
    ratio = cq(u_one, 2.0) / cq(u_eq, 0.0)
    assert abs(ratio - 0.5 * (1 + np.exp(-nu))) < 1e-4
    fixed_charge.append((nu, ratio))

# One-dimensional contrast at low temperature and fixed charge
k_line = (np.arange(4000) + 0.5) * k_max / 4000


def density_1d(u, directions):
    fill = expit((u - HB * k_line**2 / mass) / 0.002)
    return directions * fill.sum() * (k_max / 4000) / np.pi


def slope_1d(u, directions):
    return (density_1d(u + 1e-4, directions)
            - density_1d(u - 1e-4, directions)) / 2e-4


u_1d = brentq(lambda u: density_1d(u, 1) - density_1d(0.1, 2), 0.05, 0.8)
ratio_1d = slope_1d(u_1d, 1) / slope_1d(0.1, 2)
assert abs(ratio_1d - 0.25) < 0.005

# Self-consistent device at zero and high drain bias
u_off, u_on = barrier(Vg, 0.0), barrier(Vg, Vd_on)
C_off, C_on = cq(u_off, 0.0), cq(u_on, Vd_on)
N_off, N_on = density(u_off, 0.0), density(u_on, Vd_on)
u_off_deg = c_ins * Vg / (c_ins + C0)
u_on_deg = c_ins * Vg / (c_ins + C0 / 2)
assert abs(u_off - u_off_deg) < 1e-3
assert abs(u_on - u_on_deg) < 1e-3
assert abs(C_on / C_off - 0.5) < 0.01

# Midpoint of the drop at 4 K against the degenerate formula
T_cold = sc.k * 4.0 / q


def cold(u, Vd):
    return density_log(u, Vd, T_cold)


V_mid = brentq(lambda V: cq(barrier(Vg, V, cold), V, cold, 1e-5) / C0 - 0.75,
               0.0, 0.5)
assert abs(V_mid - u_on_deg) < 1e-3

# Total gate capacitance from the change of charge with gate voltage
gate_caps = []
for Vd, C_q in ((0.0, C_off), (Vd_on, C_on)):
    h = 1e-3
    up = density(barrier(Vg + h, Vd), Vd)
    down = density(barrier(Vg - h, Vd), Vd)
    C_gate = TO_UF * (up - down) / (2 * h)
    assert abs(C_gate / (c_ins * C_q / (c_ins + C_q)) - 1) < 1e-3
    gate_caps.append(C_gate)
assert gate_caps[1] / gate_caps[0] > C_on / C_off

# Quantum scattering states over a smooth barrier; source Fermi level is zero
site = 0.4
x = np.arange(-90, 91) * site
hop = HB / (mass * site**2)
half_length, edge_width, source_depth = 12.0, 2.0, 0.35
ky = (np.arange(600) + 0.5) * k_max / 600


def scattering_density(u, Vd, shift):
    """Densities at the top injected by source and by drain (nm^-2)."""
    left_edge, right_edge = -source_depth, -source_depth - Vd
    step_l = expit(-(x + half_length) / edge_width)
    step_r = expit((x - half_length) / edge_width)

    def profile(top):
        return top + (left_edge - top) * step_l + (right_edge - top) * step_r

    probe = int(np.argmax(profile(-u)))
    U = profile(-u + shift)
    energies = np.arange(right_edge + 5e-4, 0.30, 1e-3)
    band = np.full((3, x.size), hop, dtype=complex)
    rhs = np.zeros((x.size, 2), dtype=complex)
    rhs[0, 0] = rhs[-1, 1] = 1.0
    local = np.zeros((energies.size, 2))
    for i, E in enumerate(energies):
        band[1] = E - 2 * hop - U
        gamma = np.zeros(2)
        for lead, (end, edge) in enumerate(((0, left_edge),
                                            (-1, right_edge))):
            c = 1 - (E - edge) / (2 * hop)
            phase = c + 1j * np.sqrt(complex(1 - c * c, 0.0))
            band[1, end] += hop * phase
            gamma[lead] = 2 * hop * phase.imag
        g = solve_banded((1, 1), band, rhs)[probe]
        local[i] = np.abs(g)**2 * gamma / (2 * np.pi * site)
    result = []
    for lead, mu in enumerate((0.0, -Vd)):
        total = mu - energies[:, None] - HB * ky[None, :]**2 / mass
        transverse = 2 * expit(total / kT).sum(axis=1) * (k_max / 600) / np.pi
        result.append((local[:, lead] * transverse).sum() * 1e-3)
    return np.array(result)


wave_caps, wave_density = [], []
for u, Vd in ((u_off, 0.0), (u_on, Vd_on)):
    low = scattering_density(u, Vd, 0.005)
    high = scattering_density(u, Vd, -0.005)
    wave_caps.append(TO_UF * (high - low).sum() / 0.010)
    wave_density.append((high + low) / 2)
drain_share = wave_density[1][1] / wave_density[1].sum()
# Tolerances allow for reflection and tunnelling at a finite barrier, and for
# the setup: the true top lies slightly below the nominal -u and moves slightly
# less than the shift, and the density is read at one fixed site although the
# maximum moves at high bias. Shorter barriers make these errors larger.
assert abs(wave_caps[0] / C0 - 1) < 0.10
assert abs(wave_caps[1] / C0 - 0.5) < 0.05
assert drain_share < 0.01


# Neglected effects, each solved self-consistently at both drain biases
def pair(count, c_drain=0.0):
    a = cq(barrier(Vg, 0.0, count, c_drain), 0.0, count)
    b = cq(barrier(Vg, Vd_on, count, c_drain), Vd_on, count)
    return a, b, b / a


def two_subbands(u, Vd):
    return density(u, Vd) + root2 / root1 * density(u - spacing, Vd)


back = 10.0 / (10.0 + 100.0)    # rough critical length and mean free path, nm
nonpar = pair(lambda u, V: density(u, V, energy=E_nonpar))
second = pair(two_subbands)
scattered = pair(lambda u, V: density(u, V, back=back))
coupled = pair(density, 0.1 * c_ins)
hot = pair(lambda u, V: density(u, V, T=sc.k * 358.0 / q))
assert nonpar[2] > C_on / C_off
assert scattered[2] > C_on / C_off

print(f"Inputs: bulk mass {m_bulk} m_e, nonparabolicity {alpha_bulk} 1/eV")
print(f"Well {well} nm, bulk gap {gap_bulk} eV, oxide equivalent {eot} nm")
print(f"Overdrive {Vg:.2f} V, drain bias {Vd_on:.2f} V, kT {kT*1e3:.2f} meV")
print(f"First subband energy {E1:.3f} eV, spacing to second {spacing:.3f} eV")
print(f"Subband mass {mass:.4f} m_e, nonparabolicity {alpha_sub:.3f} 1/eV")
print(f"Density of states D {dos*1e14:.3e} 1/(eV cm2)")
print(f"C0 {C0:.3f}, C0/2 {C0/2:.3f}, C_ins {c_ins:.3f} uF/cm2")
print(f"Zero bias: u {u_off:.4f} eV, degenerate formula {u_off_deg:.4f} eV")
print(f"High bias: u {u_on:.4f} eV, degenerate formula {u_on_deg:.4f} eV")
print(f"u/kT: zero bias {u_off/kT:.2f}, high bias {u_on/kT:.2f}")
print(f"High bias f_S {expit(u_on/kT):.5f}, f_D {expit((u_on-Vd_on)/kT):.2e}")
print(f"N: zero bias {N_off*1e14:.3e}, high bias {N_on*1e14:.3e} cm^-2")
print(f"C_Q: zero bias {C_off:.3f}, high bias {C_on:.3f} uF/cm2")
print(f"C_Q ratio at fixed gate voltage {C_on/C_off:.4f}")
print(f"C_G: zero bias {gate_caps[0]:.3f}, high {gate_caps[1]:.3f} uF/cm2")
print(f"C_G ratio {gate_caps[1]/gate_caps[0]:.4f}")
print(f"Midpoint of drop at 4 K: {V_mid:.4f} V")
for Vd in (0.0, 0.1, 0.2, 0.3, 0.5):
    u = barrier(Vg, Vd)
    print(f"Vd {Vd:.1f} V: u {u:.4f} eV, C_Q/C0 {cq(u, Vd)/C0:.4f}")
for nu, ratio in fixed_charge:
    print(f"Fixed charge, N/(D kT) = {nu:.2f}: C_Q ratio {ratio:.4f}")
nu_off = N_off / (dos * kT)
print(f"Example zero-bias N/(D kT) {nu_off:.3f}")
print(f"Fixed-charge ratio there {0.5*(1+np.exp(-nu_off)):.4f}")
print(f"1D fixed-charge ratio, low temperature {ratio_1d:.4f}")
print(f"Wave model: barrier half-length {half_length} nm, edge {edge_width} nm")
print(f"Wave model: source Fermi level {source_depth} eV above source edge")
print(f"Wave C_Q/C0: zero bias {wave_caps[0]/C0:.4f}")
print(f"Wave C_Q/C0: high bias {wave_caps[1]/C0:.4f}")
print(f"Wave C_Q ratio {wave_caps[1]/wave_caps[0]:.4f}")
print(f"Wave drain-fed share of density, high bias {drain_share:.2e}")
print("Neglected effects: C_Q zero bias, high bias (uF/cm2), ratio")
print(f"Nonparabolic band: {nonpar[0]:.3f}, {nonpar[1]:.3f}, {nonpar[2]:.4f}")
print(f"Second subband, hard walls: {second[0]:.3f}, {second[1]:.3f}, {second[2]:.4f}")
print(f"Backscattered fraction {back:.3f} (10 nm layer, 100 nm free path)")
print(f"Backscattering: {scattered[0]:.3f}, {scattered[1]:.3f}, "
      f"{scattered[2]:.4f}")
print(f"Drain coupling 0.1 C_ins: {coupled[0]:.3f}, {coupled[1]:.3f}, "
      f"{coupled[2]:.4f}")
print(f"At 358 K: {hot[0]:.3f}, {hot[1]:.3f}, {hot[2]:.4f}")
print(f"Oxide-equivalent field: zero bias {(Vg-u_off)/eot*10:.2f} MV/cm")
print(f"Oxide-equivalent field: high bias {(Vg-u_on)/eot*10:.2f} MV/cm")
print(f"Gap plus hard-wall electron confinement {gap_bulk+E1:.3f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
Inputs: bulk mass 0.041 m_e, nonparabolicity 1.2 1/eV
Well 7.0 nm, bulk gap 0.74 eV, oxide equivalent 1.2 nm
Overdrive 0.30 V, drain bias 0.50 V, kT 25.85 meV
First subband energy 0.157 eV, spacing to second 0.319 eV
Subband mass 0.0565 m_e, nonparabolicity 0.871 1/eV
Density of states D 2.360e+13 1/(eV cm2)
C0 3.781, C0/2 1.890, C_ins 2.878 uF/cm2
Zero bias: u 0.1296 eV, degenerate formula 0.1297 eV
High bias: u 0.1810 eV, degenerate formula 0.1811 eV
u/kT: zero bias 5.01, high bias 7.00
High bias f_S 0.99909, f_D 4.38e-06
N: zero bias 3.061e+12, high bias 2.136e+12 cm^-2
C_Q: zero bias 3.756, high bias 1.889 uF/cm2
C_Q ratio at fixed gate voltage 0.5029
C_G: zero bias 1.629, high 1.140 uF/cm2
C_G ratio 0.6999
Midpoint of drop at 4 K: 0.1810 V
Vd 0.0 V: u 0.1296 eV, C_Q/C0 0.9934
Vd 0.1 V: u 0.1573 eV, C_Q/C0 0.9497
Vd 0.2 V: u 0.1775 eV, C_Q/C0 0.6469
Vd 0.3 V: u 0.1809 eV, C_Q/C0 0.5045
Vd 0.5 V: u 0.1810 eV, C_Q/C0 0.4995
Fixed charge, N/(D kT) = 0.05: C_Q ratio 0.9756
Fixed charge, N/(D kT) = 1.00: C_Q ratio 0.6839
Fixed charge, N/(D kT) = 5.00: C_Q ratio 0.5034
Example zero-bias N/(D kT) 5.018
Fixed-charge ratio there 0.5033
1D fixed-charge ratio, low temperature 0.2499
Wave model: barrier half-length 12.0 nm, edge 2.0 nm
Wave model: source Fermi level 0.35 eV above source edge
Wave C_Q/C0: zero bias 0.9901
Wave C_Q/C0: high bias 0.4837
Wave C_Q ratio 0.4885
Wave drain-fed share of density, high bias 8.38e-07
Neglected effects: C_Q zero bias, high bias (uF/cm2), ratio
Nonparabolic band: 4.546, 2.449, 0.5386
Second subband, hard walls: 3.760, 1.903, 0.5061
Backscattered fraction 0.091 (10 nm layer, 100 nm free path)
Backscattering: 3.756, 2.060, 0.5485
Drain coupling 0.1 C_ins: 3.750, 1.890, 0.5039
At 358 K: 3.725, 1.885, 0.5061
Oxide-equivalent field: zero bias 1.42 MV/cm
Oxide-equivalent field: high bias 0.99 MV/cm
Gap plus hard-wall electron confinement 0.897 eV
ALL CHECKS PASSED
```
